# Why a vibrational threshold can lower the conductance of a single level: a numerical check

```python
"""
Result under test: threshold step of dI/dV for one level coupled to a vibration.
With equal couplings, zero temperature and an unheated vibration, order lambda^2:
    step / G0 = 4 (lambda/Gamma)^2 T_L T_R (1 - T_L - T_R),   G0 = 2 e^2/h,
so for omega << Gamma the step changes sign at transmission one half.
Symbols: eps level energy; gL, gR lead widths; Gamma = gL + gR; omega quantum;
lambda coupling in lambda (b + b^dagger) n; T_L, T_R bare transmissions at the
chemical potentials muL, muR when muL - muR = omega.
Energies are in eV. Currents are in units (2e/h) eV per lambda^2 in eV^2.
The tests differentiate currents integrated numerically from the self-energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# Double-exponential quadrature nodes on (0, 1), suited to endpoint logarithms
t_nodes = np.linspace(-3.1, 3.1, 201)
X = expit(np.pi * np.sinh(t_nodes))
W = (t_nodes[1] - t_nodes[0]) * np.pi * np.cosh(t_nodes) * X * expit(
    -np.pi * np.sinh(t_nodes))


def integrate(func, cuts):
    cuts = sorted(cuts)
    total = 0.0
    for a, b in zip(cuts[:-1], cuts[1:]):
        if b > a:
            total += (b - a) * np.sum(W * func(a + (b - a) * X))
    return total


def green(E, p):
    eps, gL, gR, omega = p
    return 1.0 / (E - eps + 0.5j * (gL + gR))


def spectral(E, p):
    return -2.0 * green(E, p).imag


def filled_part(z, mu, p):
    """Integral of A(E')/(2 pi)/(z - E' + i0) over E' < mu, closed form."""
    eps, gL, gR, omega = p
    pole = eps - 0.5j * (gL + gR)
    common = -np.log(np.abs(mu - z) + 1e-18) + 1j * np.pi * (z > mu)
    low = (np.log(mu - pole) - 2j * np.pi + common) / (z - pole)
    high = (np.log(mu - np.conj(pole)) + common) / (z - np.conj(pole))
    return 0.5j / np.pi * (low - high)


def self_energy(E, muL, muR, p, n=0.0):
    """Retarded exchange self-energy divided by lambda^2, n mean quanta."""
    eps, gL, gR, omega = p

    def occupied(z):
        return (gL * filled_part(z, muL, p)
                + gR * filled_part(z, muR, p)) / (gL + gR)
    return ((n + 1) * green(E - omega, p) - occupied(E - omega)
            + n * green(E + omega, p) + occupied(E + omega))


def edges(v, split):
    return split * v, -(1.0 - split) * v


def window_cuts(muL, muR, omega):
    inner = [s for s in (muR + omega, muL - omega) if muR < s < muL]
    return [muR, muL] + inner


def spectral_current(v, p, split=0.5, n=0.0):
    eps, gL, gR, omega = p
    muL, muR = edges(v, split)

    def f(E):
        return -2 * (green(E, p)**2 * self_energy(E, muL, muR, p, n)).imag
    return gL * gR / (gL + gR) * integrate(f, window_cuts(muL, muR, omega))


def split_current(v, p, split=0.5):
    """Elastic and inelastic parts of the left-lead current, order lambda^2."""
    eps, gL, gR, omega = p
    muL, muR = edges(v, split)

    def elastic(E):
        G = green(E, p)
        return 2 * abs(G)**2 * (G * self_energy(E, muL, muR, p)).real

    def inelastic(E):
        return abs(green(E, p))**2 * abs(green(E - omega, p))**2
    el = gL * gR * integrate(elastic, window_cuts(muL, muR, omega))
    inel = 0.0
    if v > omega:
        inel = gL * gR * integrate(inelastic, [muR + omega, muL])
    return np.array([el, inel])


def threshold(current, omega):
    """Step and coefficient of ln|eV - omega| from numerical derivatives."""
    d = 3e-4 * omega

    def slope(x):
        h = abs(x) / 4
        return (current(omega + x + h) - current(omega + x - h)) / (2 * h)
    u1, l1, u2, l2 = slope(d), slope(-d), slope(2 * d), slope(-2 * d)
    return 2 * (u1 - l1) - (u2 - l2), (u2 + l2 - u1 - l1) / (2 * np.log(2))


def step_formula(p, split=0.5):
    eps, gL, gR, omega = p
    muL, muR = edges(omega, split)
    a, b = abs(green(muL, p))**2, abs(green(muR, p))**2
    inel = gL * gR * a * b
    return np.array([-inel * (gL + gR) / 2 * (gR * a + gL * b), inel])


def symmetric_formula(eps, Gamma, omega):
    """Inelastic step, total step, log coefficient, T_L, T_R."""
    xL, xR = omega / 2 - eps, -omega / 2 - eps
    g = Gamma / 2
    TL, TR = g**2 / (xL**2 + g**2), g**2 / (xR**2 + g**2)
    inel = 4 / Gamma**2 * TL * TR
    log = 32 * omega * (g**2 - xL * xR) * TL**2 * TR**2 / (np.pi * Gamma**5)
    return inel, inel * (1 - TL - TR), log, TL, TR


def mean_quanta(v, p):
    """Vibration occupation when electrons are its only source of damping."""
    eps, gL, gR, omega = p
    muL, muR = edges(v, 0.5)

    def occ(E):
        return np.where(E < muR, 1.0, np.where(E < muL, gL / (gL + gR), 0.0))
    cuts = [muR, muL, muR + omega, muL + omega]
    emit = integrate(lambda E: spectral(E, p) * occ(E)
                     * spectral(E - omega, p) * (1 - occ(E - omega)), cuts)
    absorb = integrate(lambda E: spectral(E - omega, p) * occ(E - omega)
                       * spectral(E, p) * (1 - occ(E)), cuts)
    return emit / (absorb - emit)


def heated_current(v, p):
    return spectral_current(v, p, n=mean_quanta(v, p))


# --- Self-energy against exact diagonalization of a three-orbital cluster ---
def cluster_check():
    hop = np.array([[0.2, 0.5, 0.4], [0.5, -0.7, 0.0], [0.4, 0.0, 0.6]])
    om, nb, lam, z = 0.8, 5, 3e-3, 0.3 + 0.4j
    a, sz, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for i in range(3):
        factors = [sz] * i + [a] + [one] * (2 - i)
        m = np.eye(1)
        for factor in factors:
            m = np.kron(m, factor)
        ops.append(np.kron(m, np.eye(nb)))
    b = np.kron(np.eye(8), np.diag(np.sqrt(np.arange(1., nb)), 1))
    bare = om * b.T @ b
    for i in range(3):
        for j in range(3):
            bare = bare + hop[i, j] * ops[i].T @ ops[j]
    coupling = (b + b.T) @ ops[0].T @ ops[0]
    unit = np.eye(8 * nb)

    def exact_green(strength):
        H = bare + strength * coupling
        energy, vec = np.linalg.eigh(H)
        ground = vec[:, 0]
        M = H - energy[0] * unit
        add, rem = ops[0].T @ ground, ops[0] @ ground
        return (add @ np.linalg.solve(z * unit - M, add.astype(complex))
                + rem @ np.linalg.solve(z * unit + M, rem.astype(complex)))
    exact = (exact_green(lam) - exact_green(0.0)) / lam**2
    e, phi = np.linalg.eigh(hop)
    w, f = phi[0]**2, (e < 0).astype(float)
    G = np.sum(w / (z - e))
    sigma = np.sum(w * ((1 - f) / (z - om - e) + f / (z + om - e)))
    sigma -= 2 / om * np.sum(w * f)
    return abs(exact - G**2 * sigma) / abs(exact)


cluster_error = cluster_check()
assert cluster_error < 1e-3

# --- Closed Hilbert integral against direct principal-value quadrature ---
p_test = (0.2, 0.5, 0.5, 0.3)
for z_test in (-0.6, 0.1):
    mu_test = 0.4
    pv = -quad(lambda E: spectral(E, p_test) / (2 * np.pi), -3, mu_test,
               weight='cauchy', wvar=z_test)[0]
    pv += quad(lambda E: spectral(E, p_test) / (2 * np.pi) / (z_test - E),
               -np.inf, -3)[0]
    value = filled_part(z_test, mu_test, p_test)
    assert abs(value.real - pv) < 1e-6
    assert abs(value.imag + spectral(z_test, p_test) / 2) < 1e-10

# --- Current conservation, step and logarithm at finite omega ---
worst_step = 0.0
common_zero = np.sqrt((1 + 0.3**2) / 4)
cases = [(0.2, 0.5, 0.5, 0.3), (0.9, 0.5, 0.5, 0.3),
         (common_zero, 0.5, 0.5, 0.3), (0.1, 0.5, 0.5, 1.4),
         (0.3, 0.8, 0.2, 0.25)]
for p in cases:
    for v in (0.7 * p[3], 1.3 * p[3]):
        assert abs(split_current(v, p).sum() - spectral_current(v, p)) < 1e-9
    jump, log = threshold(lambda v: split_current(v, p), p[3])
    formula = step_formula(p)
    scale = formula[1]
    worst_step = max(worst_step, np.max(abs(jump - formula)) / scale)
    assert np.max(abs(jump - formula)) < 5e-3 * scale
    if p[1] == p[2]:
        inel, total, log_coeff, TL, TR = symmetric_formula(p[0], 1.0, p[3])
        assert abs(jump.sum() - total) < 5e-3 * inel
        assert abs(log.sum() - log_coeff) < 5e-3 * inel
    if p[0] == common_zero:
        assert abs(jump.sum()) < 5e-3 * inel and abs(log.sum()) < 5e-3 * inel

# --- Small-omega laws: equal couplings, unequal couplings, heated vibration ---
for T in (0.2, 0.5, 0.8, 1.0):
    p = (0.5 * np.sqrt(1 / T - 1), 0.5, 0.5, 0.01)
    jump = threshold(lambda v: spectral_current(v, p), p[3])[0]
    assert abs(jump - 4 * T**2 * (1 - 2 * T)) < 0.01 * 4 * T**2
for T_ratio in (0.25, 0.5, 0.9):
    p = (0.5 * np.sqrt(1 / T_ratio - 1), 0.8, 0.2, 0.01)
    jump = threshold(lambda v: spectral_current(v, p), p[3])[0]
    inel = step_formula(p)[1]
    assert abs(jump / inel - (1 - 2 * T_ratio)) < 0.03
for T in (0.3, 0.625, 1.0):
    p = (0.5 * np.sqrt(1 / T - 1), 0.5, 0.5, 0.02)
    assert abs(mean_quanta(1.2 * p[3], p) - 0.2 / 4) < 1e-3
    jump = threshold(lambda v: heated_current(v, p), p[3])[0]
    assert abs(jump - T**2 * (10 - 16 * T)) < 0.02 * 4 * T**2

# --- Largest rise and largest drop of the small-omega law, by quadrature ---
T_scan = np.linspace(0.05, 1.0, 58)
scan = np.array([threshold(lambda v: spectral_current(
    v, (0.5 * np.sqrt(1 / T - 1), 0.5, 0.5, 0.01)), 0.01)[0] for T in T_scan])
T_best = T_scan[np.argmax(scan)]
drop_to_rise = -scan.min() / scan.max()
assert abs(T_best - 1 / 3) < 0.02 and abs(drop_to_rise - 27) < 0.5
assert np.argmin(scan) == len(scan) - 1


# --- Thermal shape of the threshold, energies in units of kT ---
def thermal_h(x):
    return x / (1 - np.exp(-x))


v_th, om_th = 5.0, 4.0


def thermal_integrand(E):
    def fL(e):
        return expit(-(e - v_th / 2))

    def fR(e):
        return expit(-(e + v_th / 2))
    return (fL(E) - fR(E)) * (1 - (fL(E - om_th) + fR(E - om_th)) / 2
                              + (fL(E + om_th) + fR(E + om_th)) / 2)


thermal_number = quad(thermal_integrand, -50, 50, limit=300)[0]
assert abs(thermal_number - thermal_h(v_th - om_th)
           + thermal_h(-v_th - om_th)) < 1e-7


def curvature(x, h=1e-3):
    return (thermal_h(x + h) - 2 * thermal_h(x) + thermal_h(x - h)) / h**2


half_peak = curvature(0.01) / 2
thermal_factor = 2 * brentq(lambda x: curvature(x) - half_peak, 1, 5)

# --- Worked example: a vibration that shifts the level energy, with energies
# of the rough size met for small molecules between Pt contacts. A molecule that
# moves as a whole can modulate the contact hoppings instead, which is not
# covered here. ---
omega, Gamma, lam, temperature = 0.050, 1.0, 0.050, 4.2
G0 = 2 * const.e**2 / const.h
kT = const.k * temperature / const.e
print(f"vibration quantum: {1e3*omega:.1f} meV")
print(f"total level width Gamma: {Gamma:.2f} eV")
print(f"coupling lambda: {1e3*lam:.1f} meV")
print(f"temperature: {temperature:.1f} K")
print(f"conductance quantum 2e^2/h: {1e6*G0:.3f} uS")
print(f"scale 4(lambda/Gamma)^2: {4e3*(lam/Gamma)**2:.3f} e-3 G0")
for T in (0.20, 0.50, 0.95):
    eps = Gamma / 2 * np.sqrt(1 / T - 1)
    p = (eps, Gamma / 2, Gamma / 2, omega)
    inel, total, log_coeff, TL, TR = symmetric_formula(eps, Gamma, omega)
    jump = threshold(lambda v: split_current(v, p), omega)[0]
    assert abs(jump.sum() - total) < 5e-3 * inel
    s = 1e3 * lam**2
    print(f"[T={T:.2f}] level energy: {eps:.4f} eV")
    print(f"[T={T:.2f}] T_L, T_R: {TL:.4f}, {TR:.4f} (no unit)")
    print(f"[T={T:.2f}] inelastic step: {s*inel:.4f} e-3 G0")
    print(f"[T={T:.2f}] elastic step: {s*(total-inel):.4f} e-3 G0")
    print(f"[T={T:.2f}] total step: {s*total:.4f} e-3 G0")
    print(f"[T={T:.2f}] total, quadrature: {s*jump.sum():.4f} e-3 G0")
    print(f"[T={T:.2f}] total step: {1e6*G0*lam**2*total:.4f} uS")
    print(f"[T={T:.2f}] step / bare conductance: {100*lam**2*total/T:.3f} %")
p_high, log_ratio_data = p, (log_coeff, total)


# --- Crossing points at the example's omega, found from integrated currents ---
def crossing(current, low, high):
    def total_step(eps):
        q = (eps, Gamma / 2, Gamma / 2, omega)
        return threshold(lambda v: current(v, q), omega)[0]
    root = brentq(total_step, low, high, xtol=1e-7)
    return (Gamma / 2)**2 / (root**2 + (Gamma / 2)**2)


T_cross = crossing(spectral_current, 0.3, 0.8)
T_formula = 0.5 / (1 + omega**2 / (2 * Gamma**2))
assert abs(T_cross - T_formula) < 1e-3
pinned = [crossing(lambda v, q: spectral_current(v, q, split=0.0), a, b)
          for a, b in ((-0.8, -0.3), (0.3, 0.8))]
T_heated = crossing(heated_current, 0.2, 0.8)
assert abs(T_heated - 0.625) < 0.01
print(f"crossing T, symmetric bias, quadrature: {T_cross:.4f} (no unit)")
print(f"crossing T, symmetric bias, formula: {T_formula:.4f} (no unit)")
print(f"crossing T, level pinned to upper mu, eps<0: {pinned[0]:.4f} (no unit)")
print(f"crossing T, level pinned to upper mu, eps>0: {pinned[1]:.4f} (no unit)")
print(f"crossing T, vibration heated: {T_heated:.4f} (no unit)")
print(f"T of largest rise, small omega: {T_best:.3f} (no unit)")
print(f"largest drop / largest rise: {drop_to_rise:.2f} (no unit)")

# --- Sizes of effects left out of the step law ---
thermal_width = thermal_factor * kT
pair_width = 2 * lam**2 / (2 * np.pi) * quad(
    lambda E: spectral(E, p_high) * spectral(E - omega, p_high), 0, omega)[0]
T_high = (Gamma / 2)**2 / (p_high[0]**2 + (Gamma / 2)**2)
flat_width = 16 * lam**2 * omega * T_high**2 / (np.pi * Gamma**2)
assert abs(pair_width / flat_width - 1) < 0.05


def electrons(v, eps, shift=0.0):
    mus = np.array([v / 2, -v / 2]) + shift
    return np.sum(0.5 + np.arctan((mus - eps) / (Gamma / 2)) / np.pi)


response = (electrons(0, p_high[0], 1e-4)
            - electrons(0, p_high[0], -1e-4)) / 2e-4
assert abs(response - 4 * T_high / (np.pi * Gamma)) < 1e-5
softening = omega - np.sqrt(omega**2 - 2 * omega * lam**2 * response)
drift = max(abs(2 * lam**2 / omega * (electrons(omega, e) - electrons(0, e)))
            for e in Gamma / 2 * np.sqrt(1 / np.array([0.2, 0.5, 0.95]) - 1))
log_share = abs(log_ratio_data[0] * np.log(thermal_width / omega)
                / log_ratio_data[1])
print(f"thermal width / kT: {thermal_factor:.3f} (no unit)")
print(f"thermal width of d2I/dV2 feature: {1e3*thermal_width:.3f} meV")
print(f"electron-hole width at T=0.95: {1e3*pair_width:.3f} meV")
print(f"static softening at T=0.95: {1e3*softening:.3f} meV")
print(f"largest Hartree drift, 0 to threshold: {1e6*drift:.2f} ueV")
print(f"log term (scale omega) / step, highest T, one thermal width off: {100*log_share:.2f} %")
print(f"cluster self-energy relative error: {cluster_error:.1e} (no unit)")
print(f"worst step error / inelastic step: {worst_step:.1e} (no unit)")
print("verified")
```

Printed output:

```
vibration quantum: 50.0 meV
total level width Gamma: 1.00 eV
coupling lambda: 50.0 meV
temperature: 4.2 K
conductance quantum 2e^2/h: 77.481 uS
scale 4(lambda/Gamma)^2: 10.000 e-3 G0
[T=0.20] level energy: 1.0000 eV
[T=0.20] T_L, T_R: 0.2082, 0.1922 (no unit)
[T=0.20] inelastic step: 0.4002 e-3 G0
[T=0.20] elastic step: -0.1603 e-3 G0
[T=0.20] total step: 0.2400 e-3 G0
[T=0.20] total, quadrature: 0.2400 e-3 G0
[T=0.20] total step: 0.0186 uS
[T=0.20] step / bare conductance: 0.120 %
[T=0.50] level energy: 0.5000 eV
[T=0.50] T_L, T_R: 0.5256, 0.4756 (no unit)
[T=0.50] inelastic step: 2.5000 e-3 G0
[T=0.50] elastic step: -2.5031 e-3 G0
[T=0.50] total step: -0.0031 e-3 G0
[T=0.50] total, quadrature: -0.0031 e-3 G0
[T=0.50] total step: -0.0002 uS
[T=0.50] step / bare conductance: -0.001 %
[T=0.95] level energy: 0.1147 eV
[T=0.95] T_L, T_R: 0.9688, 0.9276 (no unit)
[T=0.95] inelastic step: 8.9865 e-3 G0
[T=0.95] elastic step: -17.0420 e-3 G0
[T=0.95] total step: -8.0555 e-3 G0
[T=0.95] total, quadrature: -8.0555 e-3 G0
[T=0.95] total step: -0.6241 uS
[T=0.95] step / bare conductance: -0.848 %
crossing T, symmetric bias, quadrature: 0.4994 (no unit)
crossing T, symmetric bias, formula: 0.4994 (no unit)
crossing T, level pinned to upper mu, eps<0: 0.4750 (no unit)
crossing T, level pinned to upper mu, eps>0: 0.5250 (no unit)
crossing T, vibration heated: 0.6230 (no unit)
T of largest rise, small omega: 0.333 (no unit)
largest drop / largest rise: 26.99 (no unit)
thermal width / kT: 5.439 (no unit)
thermal width of d2I/dV2 feature: 1.969 meV
electron-hole width at T=0.95: 0.571 meV
static softening at T=0.95: 3.121 meV
largest Hartree drift, 0 to threshold: 39.79 ueV
log term (scale omega) / step, highest T, one thermal width off: 9.80 %
cluster self-energy relative error: 1.7e-05 (no unit)
worst step error / inelastic step: 1.9e-07 (no unit)
verified
```
